# Bloch's stopping correction between the Bethe and Bohr logarithms: verification in Python

```python
"""Bloch's correction to the stopping logarithm of a fast bare ion.

Result under test (atomic units):
  S = (4 pi Z1^2 / v^2) L  per electron bound with frequency w,
  L = ln(2 v^2 / w) - y^2 sum_{n>=1} 1/[n (n^2 + y^2)],   y = Z1 / v.
Z1: ion charge, v: ion speed, w: oscillator frequency (mean excitation
energy I for an atom), b: impact parameter, k = v: electron wave number
in the ion frame.  Small y gives Bethe's logarithm, large y gives Bohr's.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import (digamma, exp1, gammaincc, k0, k1,
                           spherical_jn, spherical_yn, zeta)
from pyscf import gto, scf

GAMMA = float(np.euler_gamma)


def bloch_sum(y, terms=200000):
    """Correction by explicit summation."""
    n = np.arange(1, terms + 1, dtype=float)
    return -y**2 * np.sum(1 / (n * (n**2 + y**2)))


def bloch_digamma(y):
    """Correction in closed form."""
    return float(digamma(1.0) - digamma(1 + 1j * y).real)


# --- closed form and both limits of the sum
for y in (0.1, 0.5, 1.0, 3.0, 10.0):
    assert abs(bloch_sum(y) - bloch_digamma(y)) < 1e-7
assert abs(bloch_sum(0.01) / (-zeta(3) * 0.01**2) - 1) < 2e-4
assert abs(bloch_sum(20.0) + math.log(20) + GAMMA + 1 / (12 * 400)) < 1e-5

# --- transport cross section: angular integral against partial-wave sum
phases = np.array([1.1, -0.7, 0.45, 0.9, -0.2, 0.1, 0.0])
cosines, weights = np.polynomial.legendre.leggauss(40)
amplitude = sum((2 * l + 1) * np.exp(1j * d) * np.sin(d)
                * np.polynomial.legendre.Legendre.basis(l)(cosines)
                for l, d in enumerate(phases))
angular = 2 * np.pi * np.sum(weights * (1 - cosines) * abs(amplitude)**2)
partial = 4 * np.pi * np.sum(np.arange(1, 7) * np.sin(np.diff(phases))**2)
assert abs(angular / partial - 1) < 1e-10

# --- ladder operator between Coulomb waves of neighbouring l (k = 1)
for l, y, r in ((0, 0.7, 2.3), (1, 1.5, 4.1), (3, 0.7, 6.0)):
    wave = lambda s: mp.coulombf(l, -y, s)
    raised = -mp.diff(wave, r) + ((l + 1) / r - y / (l + 1)) * wave(r)
    expected = mp.sqrt(1 + (y / (l + 1))**2) * mp.coulombf(l + 1, -y, r)
    assert abs(raised - expected) < 1e-7


# --- Yukawa scattering: numerical phase shifts against the Born result
def yukawa_logarithm(y, mu):
    """Transport sum / y^2 for V = -y exp(-mu r)/r at k = 1."""
    last = int(4 / mu) + 1
    end = 12 / mu
    shifts = []
    for low, high, start in ((0, 30, 0.01), (31, last, 3.0)):
        l = np.arange(low, high + 1)
        size = len(l)
        a1 = -y / (l + 1)
        a2 = (-2 * y * a1 + 2 * y * mu - 1) / (4 * l + 6)
        u0 = 1 + a1 * start + a2 * start**2
        du0 = (l + 1) / start * u0 + a1 + 2 * a2 * start
        barrier = l * (l + 1.0)

        def radial(r, state):
            factor = barrier / r**2 - 2 * y * math.exp(-mu * r) / r - 1
            return np.concatenate((state[size:], factor * state[:size]))

        run = solve_ivp(radial, (start, end), np.concatenate((u0, du0)),
                        method="DOP853", rtol=1e-8, atol=1e-12)
        assert run.success
        u, du = run.y[:size, -1], run.y[size:, -1]
        j, n = spherical_jn(l, end), spherical_yn(l, end)
        dj = j + end * spherical_jn(l, end, derivative=True)
        dn = n + end * spherical_yn(l, end, derivative=True)
        shifts.append(np.arctan((du * end * j - u * dj)
                                / (du * end * n - u * dn)))
    delta = np.concatenate(shifts)
    return np.sum(np.arange(1, len(delta)) * np.sin(np.diff(delta))**2) / y**2


def born_logarithm(mu):
    """Born transport integral over squared momentum transfer exp(t)."""
    return quad(lambda t: 0.5 * (math.exp(t) / (math.exp(t) + mu**2))**2,
                -25, math.log(4), limit=200)[0]


yukawa_rows = []
for mu in (0.1, 0.025):
    attract = yukawa_logarithm(1.0, mu) - born_logarithm(mu)
    repel = yukawa_logarithm(-1.0, mu) - born_logarithm(mu)
    even, odd = (attract + repel) / 2, (attract - repel) / 2
    # finite screening leaves an even remainder, mu^2 up to logarithms
    assert abs(even - bloch_sum(1.0)) < 10 * mu**2 * math.log(1 / mu)
    yukawa_rows.append((mu, even, odd))
assert yukawa_rows[0][2] > yukawa_rows[1][2] > 0

# --- quantum oscillator driven by the transverse field of a passing ion
charge, speed, impact, levels = 4.0, 2.0, 2.0, 40
number = np.arange(levels)
lower = np.diag(np.sqrt(number[1:]), 1)
position = (lower + lower.T) / math.sqrt(2)


def driven(t, c):
    force = charge * impact / (impact**2 + (speed * t)**2)**1.5
    return -1j * (number * c - force * (position @ c))


ground = np.zeros(levels, complex)
ground[0] = 1
final = solve_ivp(driven, (-40, 40), ground, method="DOP853",
                  rtol=1e-8, atol=1e-10).y[:, -1]
quantum_gain = float(np.sum(number * abs(final)**2))
x = impact / speed
classical_gain = 0.5 * (2 * charge / (impact * speed) * x * k1(x))**2
assert abs(quantum_gain / classical_gain - 1) < 1e-3
along = 2 * quad(lambda t: charge * speed * t
                 / (impact**2 + (speed * t)**2)**1.5,
                 0, np.inf, weight="sin", wvar=1.0)[0]
assert abs(along / (2 * charge / (impact * speed) * x * k0(x)) - 1) < 1e-4

# --- distant-collision integral and its logarithmic limit
x0 = 1e-3
distant = quad(lambda s: math.exp(2 * s) * (k0(math.exp(s))**2
               + k1(math.exp(s))**2), math.log(x0), math.log(30), limit=200)[0]
assert abs(distant - x0 * k0(x0) * k1(x0)) < 1e-6
assert abs(distant - math.log(2 / x0) + GAMMA) < 1e-4

# --- Bethe sum over oscillator excitations, ratio = 2 v^2 / w
ratio = 2000.0
m = np.arange(1, int(3 * ratio), dtype=float)
bethe_sum = 0.5 * (exp1(1 / ratio)
                   + np.sum(gammaincc(m, (m + 1)**2 / ratio) / m))
shell_from_sum = math.log(ratio) - bethe_sum
shell_leading = 3 / ratio          # <v_e^2>/v^2 of the oscillator ground state
assert abs(shell_from_sum / shell_leading - 1) < 0.05

# --- worked example: bare Si ions in Ti
pc = const.physical_constants
hartree_ev = pc["Hartree energy in eV"][0]
bohr_nm = pc["Bohr radius"][0] * 1e9
unit_mass_mev = pc["atomic mass constant energy equivalent in MeV"][0]
alpha = const.fine_structure
Z1, mass_number, energy_mev = 14, 28, 560.0
Z2, mean_excitation_ev, density, target_mass = 22, 230.0, 4.5, 47.9
lorentz = 1 + energy_mev / (mass_number * unit_mass_mev)
beta = math.sqrt(1 - 1 / lorentz**2)
v = beta / alpha
w = mean_excitation_ev / hartree_ev
y = Z1 / v
atoms_nm3 = density * 1e3 / (target_mass * const.atomic_mass) * 1e-27
electrons = Z2 * atoms_nm3 * bohr_nm**3
bethe = math.log(2 * v**2 / w)
correction = bloch_sum(y)
bloch = bethe + correction
bohr = math.log(2 * math.exp(-GAMMA) * v**3 / (Z1 * w))
prefactor = (4 * math.pi * Z1**2 / v**2 * electrons
             * hartree_ev / bohr_nm / 1000)
assert bloch < min(bethe, bohr)

# joining close and distant collisions at several radii (N + 1/2)/v
joined = []
for N in (3, 6, 12):
    n = np.arange(1, N + 1)
    xj = w * (N + 0.5) / v**2
    joined.append((N, np.sum(n / (n**2 + y**2)) + xj * k0(xj) * k1(xj)))
    assert abs(joined[-1][1] - bloch) < 0.05     # finite window w/v^2

n = np.arange(1, 1001)
share = np.cumsum(-y**2 / (n * (n**2 + y**2))) / correction
n90 = int(n[np.argmax(share > 0.9)])
assert n90 / v < 0.1 * v / w


# --- classical bound electron: lengths in v/w, times in 1/w
def trajectory_gain(b, strength):
    span = 30.0

    def newton(t, s):
        dx, dz = b - s[0], t - s[1]
        c = strength / (dx * dx + dz * dz)**1.5
        return [s[2], s[3], -s[0] + c * dx, -s[1] + c * dz]

    far = strength / (b * b + span * span)**1.5
    run = solve_ivp(newton, (-span, span), [far * b, -far * span, 0, 0],
                    method="DOP853", rtol=1e-9, atol=1e-12)
    assert run.success
    px, pz, qx, qz = run.y[:, -1]
    return 0.5 * ((px - far * b)**2 + (pz - far * span)**2 + qx**2 + qz**2)


eps = Z1 * w / v**3
nodes, node_weights = np.polynomial.legendre.leggauss(24)
left, right = math.log(0.1 * eps), math.log(8.0)
impacts = np.exp(0.5 * (right - left) * nodes + 0.5 * (right + left))
classical = {}
for sign in (1, -1):
    gains = np.array([trajectory_gain(b, sign * eps) for b in impacts])
    integral = np.sum(node_weights * impacts**2 * gains) * (right - left) / 2
    # the omitted innermost disc is pure Rutherford scattering
    classical[sign] = integral / (2 * eps**2) + 0.5 * math.log(1.01)
classical_even = (classical[1] + classical[-1]) / 2
barkas = (classical[1] - classical[-1]) / 2
assert abs(classical_even - bohr) < 0.03
assert barkas > 0

# --- sizes of neglected effects
atom = gto.M(atom="Ti 0 0 0", basis="def2-svp", spin=2, verbose=0)
field = scf.UHF(atom)
field.kernel()
dm = np.asarray(field.make_rdm1()).sum(axis=0)
kinetic = float(np.einsum("ij,ji", dm, atom.intor("int1e_kin")))
assert abs(kinetic / -field.e_tot - 1) < 0.02    # virial theorem
shell = 2 * kinetic / Z2 / v**2
relativity = math.log(lorentz**2) - beta**2
mott = 0.5 * math.pi * Z1 * alpha * beta
unstripped = math.exp(-v / Z1**(2 / 3))

print("Bloch term and its classical limit -ln y - gamma (no unit)")
for value in (0.1, 0.5, 1.0, 3.0, 10.0):
    print(f"  y={value:5.1f}  {bloch_sum(value):9.5f}"
          f"  {-math.log(value) - GAMMA:9.5f}")
print("Yukawa minus Born at |y|=1: mu/k, even part, odd part")
for row in yukawa_rows:
    print(f"  {row[0]:.3f}  {row[1]:.4f}  {row[2]:.4f}")
print(f"driven oscillator gain, quantum: {quantum_gain:.5f} hbar w")
print(f"driven oscillator gain, classical: {classical_gain:.5f} hbar w")
print(f"Bethe sum at 2v^2/w={ratio:.0f}: {bethe_sum:.5f}")
print(f"  ln(2v^2/w): {math.log(ratio):.5f}")
print(f"  deficit: {shell_from_sum:.6f}, <ve^2>/v^2: {shell_leading:.6f}")
print(f"Si ion: Z1={Z1}, A={mass_number}, energy {energy_mev:.0f} MeV")
print(f"Ti: Z2={Z2}, rough I={mean_excitation_ev:.0f} eV")
print(f"Ti: rough density {density} g/cm3, mass {target_mass} u")
print(f"Ti atom density: {atoms_nm3:.2f} nm^-3")
print(f"speed v: {v:.3f} a.u.; v/c: {beta:.4f}")
print(f"I: {w:.3f} hartree")
print(f"y: {y:.4f}")
print(f"Bethe logarithm: {bethe:.4f}")
print(f"Bloch correction: {correction:.4f}")
print(f"-zeta(3) y^2: {-zeta(3) * y**2:.4f}")
print(f"Bloch logarithm: {bloch:.4f}")
print(f"Bohr logarithm: {bohr:.4f}")
print(f"stopping per unit L: {prefactor:.4f} keV/nm")
print(f"stopping, Bethe: {prefactor * bethe:.4f} keV/nm")
print(f"stopping, Bloch: {prefactor * bloch:.4f} keV/nm")
print(f"stopping, Bohr: {prefactor * bohr:.4f} keV/nm")
print(f"change by Bloch term: {100 * correction / bethe:.2f} %")
for N, value in joined:
    print(f"joined L, N={N}: {value:.4f}")
print(f"90 % of correction reached at n={n90}")
print(f"  radius n/v: {n90 / v * bohr_nm:.5f} nm")
print(f"collision radius Z1/v^2: {Z1 / v**2 * bohr_nm:.5f} nm")
print(f"adiabatic radius v/w: {v / w * bohr_nm:.4f} nm")
print(f"Z1 w/v^3: {eps:.5f}")
print(f"trajectory L, attraction: {classical[1]:.4f}")
print(f"trajectory L, repulsion: {classical[-1]:.4f}")
print(f"trajectory L, mean: {classical_even:.4f}")
print(f"neglected Barkas term, classical, single w=I: {barkas:+.4f}")
print(f"Ti kinetic energy, UHF/def2-SVP: {kinetic:.1f} hartree")
print(f"neglected shell term, leading: {-shell:+.4f}")
print(f"neglected relativistic logarithm: {relativity:+.5f}")
print(f"neglected Mott term, leading: {mott:+.4f}")
print(f"unstripped charge fraction: {100 * unstripped:.2f} %")
print("done: every assertion held")
```

Running it gives:

```
Bloch term and its classical limit -ln y - gamma (no unit)
  y=  0.1   -0.01192    1.72537
  y=  0.5   -0.24833    0.11593
  y=  1.0   -0.67187   -0.57722
  y=  3.0   -1.68520   -1.67583
  y= 10.0   -2.88063   -2.87980
Yukawa minus Born at |y|=1: mu/k, even part, odd part
  0.100  -0.5812  0.2359
  0.025  -0.6594  0.1208
driven oscillator gain, quantum: 0.72461 hbar w
driven oscillator gain, classical: 0.72458 hbar w
Bethe sum at 2v^2/w=2000: 7.59940
  ln(2v^2/w): 7.60090
  deficit: 0.001503, <ve^2>/v^2: 0.001500
Si ion: Z1=14, A=28, energy 560 MeV
Ti: Z2=22, rough I=230 eV
Ti: rough density 4.5 g/cm3, mass 47.9 u
Ti atom density: 56.58 nm^-3
speed v: 27.949 a.u.; v/c: 0.2040
I: 8.452 hartree
y: 0.5009
Bethe logarithm: 5.2195
Bloch correction: -0.2491
-zeta(3) y^2: -0.3016
Bloch logarithm: 4.9704
Bohr logarithm: 5.3336
stopping per unit L: 0.2990 keV/nm
stopping, Bethe: 1.5609 keV/nm
stopping, Bloch: 1.4864 keV/nm
stopping, Bohr: 1.5950 keV/nm
change by Bloch term: -4.77 %
joined L, N=3: 4.9758
joined L, N=6: 4.9565
joined L, N=12: 4.9346
90 % of correction reached at n=2
  radius n/v: 0.00379 nm
collision radius Z1/v^2: 0.00095 nm
adiabatic radius v/w: 0.1750 nm
Z1 w/v^3: 0.00542
trajectory L, attraction: 5.4362
trajectory L, repulsion: 5.2274
trajectory L, mean: 5.3318
neglected Barkas term, classical, single w=I: +0.1044
Ti kinetic energy, UHF/def2-SVP: 848.1 hartree
neglected shell term, leading: -0.0987
neglected relativistic logarithm: +0.00089
neglected Mott term, leading: +0.0327
unstripped charge fraction: 0.81 %
done: every assertion held
```
